\section*{Variational and generalised Wannier functions}

Sites of a chain are numbered by integers $j$ and carry one orthonormal orbital each. The operator $x$ multiplies by $j$, so lengths are in site spacings. $P$ is the projector on the occupied states and $Q=1-P$. The letter $C$ stands for positive constants that may differ from line to line.

\subsection*{Problem 1: the stationary set}
Let $H$ be Hermitian on a finite-dimensional space. Find the orthonormal sets $a_1,\dots,a_N$ that make $E=\sum_n\langle a_n|H|a_n\rangle$ stationary.

\textbf{Solution.} Attach Hermitian multipliers $h_{mn}$ to the constraints $\langle a_n|a_m\rangle=\delta_{nm}$ and vary $\langle a_n|$:
\begin{equation}
H a_n=\sum_m h_{mn}a_m ,\qquad h_{mn}=\langle a_m|H|a_n\rangle . \label{stat}
\end{equation}
The second relation is the projection of the first on $a_m$. A unitary mixing of the $a_n$ diagonalises $h$ and turns them into eigenvectors of $H$. Hence $E=\mathrm{tr}\,h$ is a sum of $N$ eigenvalues, and the set is fixed only up to unitary mixing.

\subsection*{Problem 2: the error of a trial set}
Let $\mu$ lie in a gap above the $N$ lowest eigenvalues, and let $P$ project on their eigenvectors. A trial set of $N$ orthonormal functions has projector $\tilde P$. Find its energy error.

\textbf{Solution.} Both projectors have trace $N$, so $\tilde E-E=\mathrm{tr}\,(H-\mu)(\tilde P-P)$. On the range of $P$, $H-\mu=-|H-\mu|$; on that of $Q$, $H-\mu=|H-\mu|$. Therefore
\begin{equation}
\tilde E-E=\mathrm{tr}\,|H-\mu|\,\bigl(P-P\tilde PP+Q\tilde PQ\bigr).
\end{equation}
Expanding the square gives $(\tilde P-P)^2=P-P\tilde PP+Q\tilde PQ$, so
\begin{equation}
\tilde E-E=\mathrm{tr}\,|H-\mu|\,(\tilde P-P)^2\ \ge 0 . \label{second}
\end{equation}
The minimum is the band-sum energy, reached when $\tilde P=P$. If the trial functions are wrong to first order in a small parameter, $\tilde P-P$ is of first order and the energy error is of second order.

\subsection*{Problem 3: localisation without periodicity}
Let $H$ act on an infinite or semi-infinite chain with bounded site energies and nearest-neighbour hopping of magnitude at most $t$. Let a gap separate the occupied spectrum from the rest. Show that $PxP$ has a complete set of exponentially localised eigenfunctions in the range of $P$.

\textbf{Solution.} \emph{Decay of $P$.} Take a bounded real function $F(j)$ that changes by at most $\alpha$ between neighbours. Row sums give
\begin{equation}
\|e^{F}He^{-F}-H\|\le 2t(e^{\alpha}-1).
\end{equation}
Let a contour of length $\ell$ encircle the occupied spectrum at distance at least $\delta$ from the whole spectrum. Choose $\alpha>0$ so that the bound is at most $\delta/2$. Then $\|e^F(z-H)^{-1}e^{-F}\|\le 2/\delta$ on the contour. Integrating the resolvent, with $F(l)=\alpha\min(|l-j|,|i-j|)$, gives
\begin{equation}
|P(i,j)|\le \frac{\ell}{\pi\delta}\,e^{-\alpha|i-j|}.
\end{equation}

\emph{Eigenfunctions.} Define
\begin{equation}
B=PxQ+QxP=[P,[P,x]],\qquad PxP+QxQ=x-B . \label{B}
\end{equation}
Since $PQ=0$, $x$ may be replaced by $x-i$ in $B(i,j)$, so $|B(i,j)|\le Ce^{-\beta|i-j|}$ for any $\beta<\alpha$. Thus $B$ is bounded. The operator $x$ has compact resolvent, hence so has $x-B$. As $x-B$ commutes with $P$, its eigenfunctions in the range of $P$ are complete there.

Let $w$ be one of them, normalised, with eigenvalue $\lambda$, so that $(x-\lambda)w=Bw$. Take $0<\gamma<\beta$, $F=\gamma\min(|x-\lambda|,M)$ and $\psi=e^Fw$. Row sums bound $\|e^FBe^{-F}\|$ by some $b>0$ independent of $M$ and $\lambda$, so $\|(x-\lambda)\psi\|\le b\|\psi\|$. The part of $\psi$ with $|x-\lambda|>2b$ then has norm at most $\|\psi\|/2$, and the rest has norm at most $e^{2\gamma b}$. Hence
\begin{equation}
\|e^{F}w\|\le \tfrac{2}{\sqrt3}\,e^{2\gamma b},
\end{equation}
and $M\to\infty$ proves exponential localisation about $\lambda$. Because $H$ commutes with $P$, these generalised Wannier functions satisfy \eqref{stat}, with the sum over the whole set.

\subsection*{Problem 4: a bulk semiconductor chain}
A model semiconductor chain has site energies $(-1)^j\Delta$ and hopping $-t$, with $\Delta,t>0$, and the states below zero energy are filled. Find the eigenfunctions of $PxP$ in the filled band.

\textbf{Solution.} Let $Z=1$ on odd and $-1$ on even sites. Then $H=-\Delta Z+T$, where $T$ multiplies by $-2t\cos k$ in the plane-wave representation. Define
\begin{equation}
\omega=\sqrt{\Delta^2+4t^2\cos^2k},\quad \tan\theta=\frac{2t\cos k}{\Delta},\quad c=\cos\frac\theta2,\quad s=\sin\frac\theta2 ,
\end{equation}
with $|\theta|<\pi/2$. A function $g(k)$ acts on the sites through $g_{i-j}$, where $g_m=\int_{-\pi}^{\pi}\frac{dk}{2\pi}\,g(k)\cos km$. Under $k\to k+\pi$, $c$ and $\omega$ are even and $s$ is odd, so $c$ and $\omega$ commute with $Z$ and $s$ anticommutes with it. It follows that $U=c+sZ$ is unitary and, with $\Delta=\omega\cos\theta$ and $T=-\omega\sin\theta$,
\begin{equation}
HU=-UZ\omega . \label{rot}
\end{equation}
The filled band is spanned by $w_p=U\delta_p$ with $p$ odd, where $\delta_p$ is the orbital on site $p$, so $w_p(j)=c_{j-p}+s_{j-p}$. For all integers $i,j$,
\begin{equation}
\sum_l l\,(c_{i-l}c_{l-j}+s_{i-l}s_{l-j})=i\,\delta_{ij}. \label{bulk}
\end{equation}
To see this, write $l=i-(i-l)$. The first part gives $i\delta_{ij}$ because $c^2+s^2=1$; the second is proportional to a Fourier coefficient of $cc'+ss'=0$. Between odd sites the left side is $\langle w_i|x|w_j\rangle$, so $PxPw_p=p\,w_p$. The $w_p$ are the bulk Wannier functions, with centres on the odd sites.

The functions $c$ and $s$ are analytic for $|\mathrm{Im}\,k|<\kappa$, where
\begin{equation}
\sinh\kappa=\frac{\Delta}{2t}. \label{kappa}
\end{equation}
Hence $|c_m|$ and $|s_m|$ are at most $Ce^{-\alpha|m|}$ for every $\alpha<\kappa$.

\subsection*{Problem 5: the surface barrier}
An infinitely high barrier, a model of a gate oxide, forces the amplitude at site 0 to vanish, and the chain occupies $j\ge1$. Show that its generalised Wannier functions approach the $w_p$ exponentially with depth.

\textbf{Solution.} Continue each function oddly to $j<0$. The bulk $H$ is symmetric under $j\to-j$, so each operator $g$ of Problem 4 becomes
\begin{equation}
\hat g_{ij}=g_{i-j}-g_{i+j},\qquad i,j\ge1 , \label{image}
\end{equation}
and \eqref{rot} carries over. The gap survives, and the filled states are spanned by the orthonormal functions $(\hat c+\hat s)\delta_p$, $p$ odd. In this basis $H$ is $-\hat\omega$ and $x$ is $X=\hat cx\hat c+\hat sx\hat s$. Expanding the products and using \eqref{bulk} for $j$ and for $-j$ gives
\begin{equation}
X_{ij}=i\,\delta_{ij}+N_{ij},\qquad N_{ij}=-2\sum_{l\ge1}l\,(c_{i+l}\hat c_{lj}+s_{i+l}\hat s_{lj}). \label{N}
\end{equation}
Since $l+|l-j|\ge j$, $|N_{ij}|\le Ce^{-\beta(i+j)}$ for any $\beta<\kappa$.

Let $X\varphi=\lambda\varphi$ with $\|\varphi\|=1$, let $p$ be an odd site nearest to $\lambda$, and set $S=\sum_je^{-\beta j}|\varphi_j|$. Then $|\lambda-i|\,|\varphi_i|\le Ce^{-\beta i}S$, and $|\lambda-i|\ge1$ for $i\ne p$, so
\begin{equation}
S\le e^{-\beta p}+CS\sum_{i\ne p}\frac{e^{-2\beta i}}{|\lambda-i|}.
\end{equation}
The last sum tends to zero as $\lambda\to\infty$, so $S\le2e^{-\beta p}$ at sufficient depth. With the sign $\varphi_p>0$ this yields
\begin{equation}
|\lambda-p|\le Ce^{-2\beta p},\qquad \|\varphi-\delta_p\|\le Ce^{-\beta p}.
\end{equation}
Two orthonormal eigenvectors cannot both approach $\delta_p$. One does, because $\|(X-p)\delta_p\|=\|N\delta_p\|\to0$. The generalised Wannier function is $a=(\hat c+\hat s)\varphi$. The image term in \eqref{image} and the tail of $w_p$ beyond the barrier are also of order $e^{-\beta p}$, so
\begin{equation}
\|a-w_p\|\le Ce^{-\beta p}.
\end{equation}

\subsection*{Problem 6: centres and energies at the barrier}
For assumed parameters $\Delta=$ 1.0 eV and $t=$ 0.8 eV, find the centres $\lambda_n$ and energies $h_{nn}$ of the three functions nearest the barrier.

\textbf{Solution.} Equation \eqref{kappa} gives $\kappa=$ 0.590 per site. Deep in the chain $h_{nn}=-\langle\varphi_n|\hat\omega|\varphi_n\rangle$ tends to the band average
\begin{equation}
\bar\varepsilon=-\omega_0=-\frac2\pi\sqrt{\Delta^2+4t^2}\;\mathsf E(m),\qquad m=\frac{4t^2}{\Delta^2+4t^2},
\end{equation}
where $\mathsf E(m)=\int_0^{\pi/2}\sqrt{1-m\sin^2u}\,du$. Its value is −1.48 eV. By first-order perturbation theory, $\langle\varphi_n|\hat\omega|\varphi_n\rangle/t$ is the derivative at $\eta=0$ of the $n$th eigenvalue of $X+\eta\,\hat\omega/t$; it is evaluated as the central difference between $\eta=\pm$0.0001. Diagonalising $X$ for a chain of 27 sites, closed by a second barrier at the far end, gives

\begin{center}
\begin{tabular}{ccc}
$n$ & $\lambda_n-(2n-1)$ & $h_{nn}-\bar\varepsilon$ (meV)\\ \hline
1 & 0.0952 & 214\\
2 & 0.00633 & 7.07\\
3 & 5.36 × 10⁻⁴ & 0.501
\end{tabular}
\end{center}

Lengthening the chain to 35 sites changes each entry by less than one part in a thousand. In both columns the magnitude falls from each row to the next: the generalised Wannier functions take on the bulk centres and the bulk energy with depth.